# Vacancy enhancement from six softened modes: the factor of eight: a program that tests the result

```python
"""Vacancy concentration enhancement from softened vibrational modes.

Result under test: if six harmonic modes of a vacancy soften from w to
w/sqrt(2) at fixed static formation energy E, the dilute concentration
rises by R = sqrt(2)**6 = 8 in the classical limit kT >> hbar*w.
Symbols: kT thermal energy, u = hbar*w/kT, z statistical weight of one
vacancy, k stiffness of a mode, g relative coupling to an outer ion.
Energies are in eV and lengths in angstrom unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln, logsumexp

# Inputs: rough scales for an oxygen vacancy in reduced MgO; softening assumed
formation_energy = 1.5
mode_energy = 0.050
temperature = 1500.0
room_temperature = 300.0
lattice_constant = 4.2
metal_mass_u, oxygen_mass_u = 24.3, 16.0
quartic = 5.0            # eV/angstrom^4, in the softened modes only
tangential_ratio = 1.05  # frequency ratio of the twelve tangential modes
energy_error = 0.1
n_modes = 6
soft = 1 / np.sqrt(2)

kB = const.k / const.e
kT = kB * temperature
u_hot = mode_energy / kT
u_room = mode_energy / (kB * room_temperature)
R_classical = (1 / soft) ** n_modes

# Classical coordinate integrals by quadrature
omega_si = mode_energy * const.e / const.hbar
stiffness = metal_mass_u * const.atomic_mass * omega_si**2 / const.e * 1e-20
soft_stiffness = stiffness * soft**2
sigma = np.sqrt(kT / soft_stiffness)
q = np.linspace(-12 * sigma, 12 * sigma, 6001)
dq = q[1] - q[0]


def coordinate_integral(potential):
    return np.sum(np.exp(-potential / kT)) * dq


I_hard = coordinate_integral(0.5 * stiffness * q**2)
I_soft = coordinate_integral(0.5 * soft_stiffness * q**2)
R_quadrature = (I_soft / I_hard) ** n_modes
assert abs(R_quadrature - R_classical) < 1e-8
assert abs(R_classical - 8) < 1e-12

# Site statistics: explicit sum over the number of vacancies
def site_fraction_sum(weight, sites=1000):
    n = np.arange(sites + 1)
    log_terms = (gammaln(sites + 1) - gammaln(n + 1)
                 - gammaln(sites - n + 1) + n * np.log(weight))
    probability = np.exp(log_terms - logsumexp(log_terms))
    return np.sum(n * probability) / sites


z_hard = np.exp(-formation_energy / kT)
z_soft = R_classical * z_hard
c_hard = site_fraction_sum(z_hard)
c_soft = site_fraction_sum(z_soft)
for weight in (z_hard, z_soft, 0.3):
    exact = weight / (1 + weight)
    assert abs(site_fraction_sum(weight) / exact - 1) < 1e-8
assert abs(c_soft / c_hard / R_classical - 1) < 2 * z_soft
sites_per_cm3 = 4 / (lattice_constant * 1e-8) ** 3

# Quantum levels from a sinc-grid Hamiltonian, in units of mode_energy
def grid_levels(frequency, half_width=22.0, spacing=0.2):
    count = int(round(2 * half_width / spacing)) + 1
    x = (np.arange(count) - count // 2) * spacing
    diff = np.arange(count)[:, None] - np.arange(count)[None, :]
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    safe = np.where(diff == 0, 1, diff)
    kinetic = np.where(diff == 0, np.pi**2 / 6, sign / safe**2) / spacing**2
    return np.linalg.eigvalsh(kinetic + np.diag(0.5 * frequency**2 * x**2))


levels_hard, levels_soft = grid_levels(1.0), grid_levels(soft)


def log_R_levels(u):
    return n_modes * (logsumexp(-u * levels_soft)
                      - logsumexp(-u * levels_hard))


def R_quantum(u):
    return (np.sinh(u / 2) / np.sinh(u * soft / 2)) ** n_modes


def R_fixed_total(u):
    return R_quantum(u) * np.exp(-3 * u * (1 - soft))


for u in (u_hot, u_room):
    assert abs(np.exp(log_R_levels(u)) / R_quantum(u) - 1) < 1e-6
    # Measuring levels from each ground state removes zero-point energy
    log_ratio = n_modes * (
        logsumexp(-u * (levels_soft - levels_soft[0]))
        - logsumexp(-u * (levels_hard - levels_hard[0])))
    assert abs(np.exp(log_ratio) / R_fixed_total(u) - 1) < 1e-6
gap = u_hot**2 / 8 - (log_R_levels(u_hot) - np.log(8))
assert abs(gap / (u_hot**4 / 640) - 1) < 0.02

u_ten = brentq(lambda u: R_quantum(u) / R_classical - 1.1, 0.1, 3)
T_ten = mode_energy / (kB * u_ten)

# Change of the apparent activation energy
def mean_energy(frequency, u):
    return 0.5 * frequency / np.tanh(0.5 * frequency * u)


slope_shift = -n_modes * mode_energy * (
    mean_energy(1.0, u_hot) - mean_energy(soft, u_hot))
du = 1e-3
slope_levels = -mode_energy * (
    log_R_levels(u_hot + du) - log_R_levels(u_hot - du)) / (2 * du)
assert abs(slope_levels - slope_shift) < 1e-6

# Six local stiffnesses halved, each coordinate coupled to an outer ion
def R_coupled_modes(g):
    masses = np.tile([metal_mass_u, oxygen_mass_u], n_modes)
    scale = np.sqrt(np.outer(masses, masses))
    before = np.kron(np.eye(n_modes), np.array([[1.0, -g], [-g, 1.0]]))
    after = np.kron(np.eye(n_modes), np.array([[0.5, -g], [-g, 1.0]]))
    w_before = np.sqrt(np.linalg.eigvalsh(before / scale))
    w_after = np.sqrt(np.linalg.eigvalsh(after / scale))
    return np.prod(w_before / w_after)


coupled = {g: R_coupled_modes(g) for g in (0.0, 0.25, 0.5)}
for g, value in coupled.items():
    assert abs(value / ((1 - g**2) / (0.5 - g**2)) ** 3 - 1) < 1e-9

# Quartic stiffening of the softened modes, classical quadrature
I_quartic = coordinate_integral(0.5 * soft_stiffness * q**2 + quartic * q**4)
log_quartic = np.log(I_quartic / I_soft)
x4 = quartic * sigma**4 / kT
assert -3 * x4 < log_quartic < -3 * x4 + 52.5 * x4**2
R_quartic = R_classical * np.exp(n_modes * log_quartic)

R_tangential = R_classical * tangential_ratio ** (-12)
error_factor = np.exp(energy_error / kT)

print(f"static formation energy: {formation_energy:.2f} eV")
print(f"unsoftened mode energy: {mode_energy:.4f} eV")
print(f"softened mode energy: {mode_energy * soft:.4f} eV")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.4f} eV")
print(f"u = mode energy/kT: {u_hot:.4f} (no unit)")
print(f"lattice constant: {lattice_constant:.1f} angstrom")
print(f"metal ion mass: {metal_mass_u:.1f} u")
print(f"outer oxygen mass: {oxygen_mass_u:.1f} u")
print(f"classical factor per mode: {I_soft / I_hard:.4f} (no unit)")
print(f"classical enhancement, quadrature: {R_quadrature:.4f} (no unit)")
print(f"entropy gain: {np.log(R_quadrature):.4f} k_B")
print(f"equivalent energy kT ln 8: {kT * np.log(R_quadrature):.4f} eV")
print(f"site fraction, unsoftened: {c_hard:.3e} (no unit)")
print(f"site fraction, softened: {c_soft:.3e} (no unit)")
print(f"oxygen site density: {sites_per_cm3:.3e} cm^-3")
print(f"vacancy density, unsoftened: {c_hard * sites_per_cm3:.3e} cm^-3")
print(f"vacancy density, softened: {c_soft * sites_per_cm3:.3e} cm^-3")
print(f"quantum enhancement, hot: {R_quantum(u_hot):.3f} (no unit)")
print(f"expansion term u^2/8, hot: {u_hot**2 / 8:.5f} (no unit)")
print(f"same, total energy fixed, hot: {R_fixed_total(u_hot):.3f} (no unit)")
print(f"room temperature: {room_temperature:.0f} K")
print(f"u at room temperature: {u_room:.3f} (no unit)")
print(f"quantum enhancement, room: {R_quantum(u_room):.2f} (no unit)")
print(f"same, total energy fixed, room: {R_fixed_total(u_room):.2f} (no unit)")
print(f"10 percent quantum excess at: {T_ten:.0f} K")
print(f"shift of apparent activation energy: {slope_shift:.5f} eV")
for g, value in coupled.items():
    print(f"halved local stiffnesses, g = {g:.2f}: R = {value:.2f} (no unit)")
print(f"tangential frequency ratio: {tangential_ratio:.2f} (no unit)")
print(f"R with 12 stiffened tangential modes: {R_tangential:.2f} (no unit)")
print(f"unsoftened stiffness: {stiffness:.2f} eV/angstrom^2")
print(f"softened stiffness: {soft_stiffness:.2f} eV/angstrom^2")
print(f"rms displacement, softened: {sigma:.4f} angstrom")
print(f"quartic coefficient: {quartic:.1f} eV/angstrom^4")
print(f"classical R with quartic stiffening: {R_quartic:.2f} (no unit)")
print(f"assumed formation energy error: {energy_error:.2f} eV")
print(f"concentration factor of that error: {error_factor:.2f} (no unit)")
print("all good")
```

Output:

```
static formation energy: 1.50 eV
unsoftened mode energy: 0.0500 eV
softened mode energy: 0.0354 eV
temperature: 1500 K
thermal energy kT: 0.1293 eV
u = mode energy/kT: 0.3868 (no unit)
lattice constant: 4.2 angstrom
metal ion mass: 24.3 u
outer oxygen mass: 16.0 u
classical factor per mode: 1.4142 (no unit)
classical enhancement, quadrature: 8.0000 (no unit)
entropy gain: 2.0794 k_B
equivalent energy kT ln 8: 0.2688 eV
site fraction, unsoftened: 9.125e-06 (no unit)
site fraction, softened: 7.299e-05 (no unit)
oxygen site density: 5.399e+22 cm^-3
vacancy density, unsoftened: 4.926e+17 cm^-3
vacancy density, softened: 3.941e+18 cm^-3
quantum enhancement, hot: 8.151 (no unit)
expansion term u^2/8, hot: 0.01870 (no unit)
same, total energy fixed, hot: 5.802 (no unit)
room temperature: 300 K
u at room temperature: 1.934 (no unit)
quantum enhancement, room: 12.51 (no unit)
same, total energy fixed, room: 2.29 (no unit)
10 percent quantum excess at: 661 K
shift of apparent activation energy: -0.00482 eV
halved local stiffnesses, g = 0.00: R = 8.00 (no unit)
halved local stiffnesses, g = 0.25: R = 9.84 (no unit)
halved local stiffnesses, g = 0.50: R = 27.00 (no unit)
tangential frequency ratio: 1.05 (no unit)
R with 12 stiffened tangential modes: 4.45 (no unit)
unsoftened stiffness: 14.53 eV/angstrom^2
softened stiffness: 7.27 eV/angstrom^2
rms displacement, softened: 0.1334 angstrom
quartic coefficient: 5.0 eV/angstrom^4
classical R with quartic stiffening: 6.63 (no unit)
assumed formation energy error: 0.10 eV
concentration factor of that error: 2.17 (no unit)
all good
```
